**Shift errors and suboxide populations in a nonnegative Si 2p fit**

The program tests the first-order law $\partial\hat a_j/\partial\delta_k=-(G^{-1}B)_{jk}a_k$. Here $a_k$ are the component areas, $\delta_k$ the errors of the assumed positions, $G$ the overlaps of the doublets and $B$ their overlaps with shift derivatives. It asserts that the closed-form overlaps agree with quadrature, that the active-set algorithm agrees with enumeration of all free sets, and that the population sensitivities agree with finite differences of the complete fit. It also asserts the quadratic remainder of the linear law, the layer formula against explicit sums, and the noise and small-shift error budgets against random trials. For the synthetic Si(100)/SiO$_2$ spectrum, the largest sensitivity to a chemical shift is 1.57 ML/eV, from the Si$^{4+}$ shift to the Si$^{3+}$ population. Independent shift errors of 0.05 eV give rms biases of about 0.03, 0.07 and 0.09 ML in Si$^{1+}$, Si$^{2+}$ and Si$^{3+}$. When Si$^{1+}$ and Si$^{3+}$ are each assumed about 0.40 eV too close to Si$^{2+}$, the fitted Si$^{2+}$ area vanishes although 0.6 ML is present. The last lines of output size eight effects that the fit neglects. At the magnitudes chosen here, depth ordering of the suboxides changes a single population most, by 0.17 ML in Si$^{3+}$; other magnitudes can change this ranking.

## Program and output

```python
"""Bias of suboxide populations in a nonnegative Si 2p fit.

Model: spectrum y(E) = sum_k a_k D_k(E; s_k), k = 0..4 for Si0, Si1+ ... Si4+.
D_k is a unit-area Gaussian spin-orbit doublet; a_k are areas, s_k shifts (eV).
Result under test: if the fit assumes shifts s_k + delta_k, then at delta = 0,
with all areas positive, d(area_j)/d(delta_k) = -[G^-1 B]_jk a_k, where
G_ij = integral D_i D_j and B_ik = integral D_i dD_k/ds_k.
Areas are converted to monolayers (ML) of Si(100) by a layer attenuation model.
If an area reaches zero, the fit on the remaining components takes over.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq, nnls
from scipy.special import voigt_profile

rng = np.random.default_rng(7)

# Rough typical line parameters, energies in eV
SPLIT = 0.60
SHIFTS = np.array([0.0, 1.0, 1.8, 2.6, 3.8])
FWHM = np.array([0.35, 0.45, 0.60, 0.75, 1.15])
SIGMA = FWHM / np.sqrt(8 * np.log(2))
STEP = 0.05
ENERGY = np.arange(-60, 181) * STEP

# Layer geometry, lengths in nm; attenuation lengths are rough
LATTICE = constants.physical_constants["lattice parameter of silicon"][0] * 1e9
SPACING = LATTICE / 4
ML_DENSITY = 2 / LATTICE**2                     # atoms per nm^2
LAM_SI, LAM_OX, THICK = 0.35, 0.70, 0.50
OX_MASS_DENSITY, OX_MOLAR_MASS = 2.2, 60.083    # g/cm^3, g/mol
OX_SI_DENSITY = OX_MASS_DENSITY / OX_MOLAR_MASS * constants.N_A * 1e-21
N_TRUE = np.array([0.5, 0.6, 0.9])              # ML of Si1+, Si2+, Si3+


def columns(shifts, sigma=SIGMA, gamma=0.0, ratio=0.5):
    """Doublets sampled on the energy grid, one column per oxidation state."""
    x = ENERGY[:, None] - np.asarray(shifts)[None, :]
    main = voigt_profile(x, sigma, gamma)
    partner = voigt_profile(x - SPLIT, sigma, gamma)
    return (main + ratio * partner) / (1 + ratio)


def overlaps(left, right):
    """Closed-form overlaps and their derivatives by the right-hand shifts."""
    var = SIGMA[:, None]**2 + SIGMA[None, :]**2
    value, slope = np.zeros((5, 5)), np.zeros((5, 5))
    for p, wp in enumerate((2 / 3, 1 / 3)):
        for q, wq in enumerate((2 / 3, 1 / 3)):
            m = left[:, None] - right[None, :] + (p - q) * SPLIT
            g = wp * wq * np.exp(-m**2 / (2 * var)) / np.sqrt(2 * np.pi * var)
            value += g
            slope += g * m / var
    return value, slope


def active_set(gram, h):
    """Minimise x.G.x/2 - h.x for x >= 0; return x and the free set."""
    x = np.zeros(len(h))
    free = np.zeros(len(h), dtype=bool)
    tol = 1e-12 * np.max(np.abs(h))
    for _ in range(100):
        w = h - gram @ x
        if not np.any(~free & (w > tol)):
            return x, free
        free[np.argmax(np.where(free, -np.inf, w))] = True
        while True:
            z = np.zeros(len(h))
            z[free] = np.linalg.solve(gram[np.ix_(free, free)], h[free])
            bad = free & (z <= 0)
            if not np.any(bad):
                break
            x = x + np.min(x[bad] / (x[bad] - z[bad])) * (z - x)
            free &= x > 1e-13
            x[~free] = 0
        x = z
    raise RuntimeError("active-set iteration did not end")


def layer_areas(layers, lam=LAM_SI, thick=THICK):
    """Areas by explicit layer sums; rows of layers run from top to bottom."""
    q, cover = np.exp(-SPACING / lam), np.exp(-thick / LAM_OX)
    sub = cover * sum(q**i * np.asarray(row) for i, row in enumerate(layers))
    bulk = cover * sum(q**i for i in range(len(layers), 400))
    oxide = OX_SI_DENSITY * LAM_OX * (1 - cover) / ML_DENSITY
    return np.array([bulk, *sub, oxide])


def populations(a):
    """Suboxide populations in ML from fitted areas."""
    total = LAM_SI / SPACING * np.log(1 + a[1:4].sum() / a[0])
    return total * a[1:4] / a[1:4].sum()


def population_jacobian(a):
    sub, s = a[1:4], a[1:4].sum()
    log_term = np.log(1 + s / a[0])
    jac = np.zeros((3, 5))
    jac[:, 0] = -sub / (a[0] * (a[0] + s))
    jac[:, 1:4] = (np.eye(3) * log_term / s
                   + (sub * (1 / (s * (a[0] + s)) - log_term / s**2))[:, None])
    return jac * LAM_SI / SPACING


def grid_fit(data, shifts=SHIFTS):
    return nnls(columns(shifts), data)[0]


def free_fit(shifts):
    """Unconstrained fit of the noise-free spectrum with assumed shifts."""
    return np.linalg.solve(overlaps(shifts, shifts)[0],
                           overlaps(shifts, SHIFTS)[0] @ AREAS)


def text(values, digits=3):
    return " ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values))


AREAS = layer_areas([N_TRUE / 2, N_TRUE / 2])
DESIGN = columns(SHIFTS)
SPECTRUM = DESIGN @ AREAS
GRAM, SLOPE = overlaps(SHIFTS, SHIFTS)

# Layer formula against explicit sums, also for another oxide thickness
assert np.allclose(populations(AREAS), N_TRUE, atol=1e-10)
assert np.allclose(populations(layer_areas([N_TRUE / 2] * 2, thick=1.0)),
                   N_TRUE, atol=1e-10)

# Closed-form overlaps against quadrature and numerical derivatives
eps = 1e-4
d_design = (columns(SHIFTS + eps) - columns(SHIFTS - eps)) / (2 * eps)
assert np.allclose(GRAM, STEP * DESIGN.T @ DESIGN, atol=1e-9)
assert np.allclose(SLOPE, STEP * DESIGN.T @ d_design, atol=1e-5)
assert np.max(np.abs(np.diag(STEP * DESIGN.T @ d_design))) < 1e-5

# Active-set algorithm against enumeration of every possible free set
clamped_cases = 0
for _ in range(100):
    h = GRAM @ rng.normal(size=5)
    best, best_value = np.zeros(5), 0.0
    for size in range(1, 6):
        for subset in itertools.combinations(range(5), size):
            idx = list(subset)
            trial = np.zeros(5)
            trial[idx] = np.linalg.solve(GRAM[np.ix_(idx, idx)], h[idx])
            value = trial @ GRAM @ trial / 2 - h @ trial
            if trial.min() >= 0 and value < best_value:
                best, best_value = trial, value
    found, _free = active_set(GRAM, h)
    assert np.allclose(found, best, atol=1e-8)
    clamped_cases += np.any(found == 0)
assert clamped_cases > 50
assert np.allclose(grid_fit(SPECTRUM), AREAS, atol=1e-9)

# First-order sensitivities against finite differences of the complete fit
AREA_SENS = -np.linalg.solve(GRAM, SLOPE) * AREAS[None, :]
JAC = population_jacobian(AREAS)
POP_SENS = JAC @ AREA_SENS
for direction in list(np.eye(5)) + [np.ones(5)]:
    plus = populations(grid_fit(SPECTRUM, SHIFTS + eps * direction))
    minus = populations(grid_fit(SPECTRUM, SHIFTS - eps * direction))
    assert np.allclose((plus - minus) / (2 * eps), POP_SENS @ direction,
                       atol=1e-4, rtol=1e-4)

# Remainder of the linear law must be quadratic in the shift errors
mixed = np.array([0, 0.01, -0.01, 0.01, -0.01])
rest = [np.linalg.norm(free_fit(SHIFTS + f * mixed) - AREAS
                       - AREA_SENS @ (f * mixed)) for f in (1.0, 0.5)]
assert 3.3 < rest[0] / rest[1] < 4.7

# An isolated doublet loses area only at second order
def isolated_loss(delta):
    moved = columns(SHIFTS + delta)[:, 3]
    return 1 - moved @ DESIGN[:, 3] / (moved @ moved)

curvature = np.sum(d_design[:, 3]**2) / (2 * np.sum(DESIGN[:, 3]**2))
assert abs(isolated_loss(0.02) / (curvature * 0.02**2) - 1) < 0.01

# Counting noise: linear propagation against Poisson trials
PEAK, BACKGROUND = 20000.0, 1000.0
SCALE = PEAK / SPECTRUM.max()
VARIANCE = SCALE * SPECTRUM + BACKGROUND
estimator = np.linalg.solve(GRAM, STEP * DESIGN.T)
area_cov = (estimator * (VARIANCE / SCALE**2)) @ estimator.T
noise = np.sqrt(np.diag(JAC @ area_cov @ JAC.T))
trials = []
for _ in range(1500):
    data = (rng.poisson(VARIANCE) - BACKGROUND) / SCALE
    trials.append(populations(active_set(GRAM, STEP * DESIGN.T @ data)[0]))
noise_trials = np.std(trials, axis=0)
# 1500 trials give about 2 percent sampling error in a standard deviation
assert np.allclose(noise_trials, noise, rtol=0.12)

# Random independent errors in the four chemical shifts
def shift_trials(width, count):
    out = []
    for _ in range(count):
        assumed = SHIFTS + np.r_[0, rng.normal(scale=width, size=4)]
        area = active_set(overlaps(assumed, assumed)[0],
                          overlaps(assumed, SHIFTS)[0] @ AREAS)[0]
        out.append(populations(area) - N_TRUE)
    return np.sqrt(np.mean(np.square(out), axis=0))

rms_per_ev = np.sqrt(np.sum(POP_SENS[:, 1:]**2, axis=1))
# 2500 trials give about 1.4 percent sampling error
assert np.allclose(shift_trials(0.003, 2500), 0.003 * rms_per_ev, rtol=0.10)
UNCERTAINTY = 0.05
rms_full = shift_trials(UNCERTAINTY, 2500)


def added_misfit(shifts, area):
    """Chi-square added to pure counting noise by the wrong model."""
    residual = SCALE * (columns(shifts) @ area - SPECTRUM)
    return np.sum(residual**2 / VARIANCE)


# Si1+ and Si3+ assumed too close together: Si2+ is driven to zero
SQUEEZE = np.array([0, 1.0, 0, -1.0, 0])
scan = np.linspace(0, 0.7, 141)
middle = np.array([free_fit(SHIFTS + t * SQUEEZE)[2] for t in scan])
assert np.any(middle < 0)
first = int(np.argmax(middle < 0))
threshold = brentq(lambda t: free_fit(SHIFTS + t * SQUEEZE)[2],
                   scan[first - 1], scan[first])
linear_threshold = -AREAS[2] / (AREA_SENS @ SQUEEZE)[2]
beyond = 1.25 * threshold
squeezed = SHIFTS + beyond * SQUEEZE
gram_sq = overlaps(squeezed, squeezed)[0]
h_sq = overlaps(squeezed, SHIFTS)[0] @ AREAS
clamped, free_set = active_set(gram_sq, h_sq)
unclamped = free_fit(squeezed)
assert clamped[2] == 0 and unclamped[2] < 0
assert np.allclose(clamped, grid_fit(SPECTRUM, squeezed), atol=1e-8)
cut = np.maximum(unclamped, 0)


def misfit_norm(area):
    return np.sum((columns(squeezed) @ area - SPECTRUM)**2)


assert misfit_norm(clamped) < misfit_norm(cut)

# Effects left out of the model, each put into the data but not into the fit
neglected = {}


def record(label, data):
    neglected[label] = populations(grid_fit(data)) - N_TRUE


record("lifetime FWHM 0.08 eV", columns(SHIFTS, gamma=0.04) @ AREAS)
wide = SIGMA * np.array([1, 1.1, 1.1, 1.1, 1.1])
record("oxide-state widths +10%", columns(SHIFTS, sigma=wide) @ AREAS)
record("branching ratio 0.55", columns(SHIFTS, ratio=0.55) @ AREAS)
tail = np.cumsum(SPECTRUM) / np.sum(SPECTRUM)
record("leftover step, 1% of peak", SPECTRUM + 0.01 * SPECTRUM.max() * tail)
strained = columns(SHIFTS + 0.25)[:, 0] - DESIGN[:, 0]
record("10% of Si0 shifted 0.25 eV", SPECTRUM + 0.1 * AREAS[0] * strained)
top = np.array([0, 1 - N_TRUE[2], N_TRUE[2]])
ordered = layer_areas([top, N_TRUE - top])
record("Si3+ on top, Si1+ deepest", DESIGN @ ordered)
record("Si3+ cross-section +20%",
       DESIGN @ (AREAS * np.array([1, 1, 1, 1.2, 1])))
longer = layer_areas([N_TRUE / 2] * 2, lam=1.1 * LAM_SI)
record("true Si attenuation len +10%", DESIGN @ longer)
assert abs(neglected["Si3+ on top, Si1+ deepest"].sum()) < 1e-8
assert np.allclose(1.1 * populations(longer), N_TRUE, atol=1e-8)

TO_CM = ML_DENSITY                              # 1 atom/nm^2 = 1e14/cm^2
print(f"Layer spacing: {SPACING:.4f} nm; 1 ML = {TO_CM:.3f} e14/cm2")
print(f"Attenuation Si, oxide; oxide thickness: "
      f"{text([LAM_SI, LAM_OX, THICK], 2)} nm")
print(f"Si density in oxide: {OX_SI_DENSITY:.2f} per nm3")
print(f"Shifts Si0..Si4+: {text(SHIFTS, 2)} eV")
print(f"Gaussian FWHM Si0..Si4+: {text(FWHM, 2)} eV")
print(f"Splitting {SPLIT:.2f} eV; grid {ENERGY[0]:.1f} to {ENERGY[-1]:.1f} eV,"
      f" step {STEP:.2f} eV, {len(ENERGY)} points")
print(f"True Si1+,2+,3+: {text(N_TRUE)} ML")
print(f"True Si1+,2+,3+: {text(N_TRUE * TO_CM)} e14/cm2")
print(f"True areas Si0..Si4+: {text(AREAS, 4)} ML-equivalent")
print(f"Condition number of overlap matrix: {np.linalg.cond(GRAM):.2f}")
print("Sensitivity, ML/eV: errors in s1 s2 s3 s4 | whole scale")
for name, row in zip(("Si1+", "Si2+", "Si3+"), POP_SENS):
    print(f"  {name}: {text(row[1:])} | {row.sum():.3f}")
print("Full fits: Si1+ Si2+ Si3+ in ML | added chi-square")
for k in range(1, 5):
    for delta in (-0.1, 0.1):
        assumed = SHIFTS.copy()
        assumed[k] += delta
        area = grid_fit(SPECTRUM, assumed)
        print(f"  s{k} error {delta:+.1f} eV: {text(populations(area))}"
              f" | {added_misfit(assumed, area):.1f}")
print(f"Linear law, s3 error +0.1 eV: {text(N_TRUE + 0.1*POP_SENS[:, 3])} ML")
s3_up = populations(grid_fit(SPECTRUM, SHIFTS + 0.1 * np.eye(5)[3]))
print(f"Full fit, s3 error +0.1 eV: {text(s3_up * TO_CM)} e14/cm2")
print(f"Isolated Si3+ area loss at 0.1 eV: {100*isolated_loss(0.1):.2f} %")
print(f"Peak, background counts: {PEAK:.0f}, {BACKGROUND:.0f}")
print(f"Chi-square spread from noise: {np.sqrt(2*(len(ENERGY)-5)):.1f}")
print(f"Counting error, linear: {text(noise, 4)} ML")
print(f"Counting error, trials: {text(noise_trials, 4)} ML")
print(f"Rms bias at {UNCERTAINTY:.2f} eV, linear: "
      f"{text(UNCERTAINTY*rms_per_ev)} ML")
print(f"Rms bias at {UNCERTAINTY:.2f} eV, full: {text(rms_full)} ML")
print(f"Rms bias, full: {text(rms_full * TO_CM)} e14/cm2")
print(f"Si2+ vanishes at squeeze: {threshold:.4f} eV"
      f" (linear law {linear_threshold:.4f} eV)")
print(f"Beyond it, squeeze {beyond:.4f} eV, areas in ML-equivalent:")
print(f"  unconstrained: {text(unclamped, 4)}")
print(f"  nonnegative: {text(clamped, 4)}")
print(f"  nonnegative populations: {text(populations(clamped))} ML")
print(f"  added chi-square: {added_misfit(squeezed, clamped):.1f}")
print("Neglected effects: change of Si1+ Si2+ Si3+ in ML")
for label, change in neglected.items():
    print(f"  {label}: {text(change)}")
print("done: every assertion held")
```

Printed output:

```
Layer spacing: 0.1358 nm; 1 ML = 6.781 e14/cm2
Attenuation Si, oxide; oxide thickness: 0.35 0.70 0.50 nm
Si density in oxide: 22.05 per nm3
Shifts Si0..Si4+: 0.00 1.00 1.80 2.60 3.80 eV
Gaussian FWHM Si0..Si4+: 0.35 0.45 0.60 0.75 1.15 eV
Splitting 0.60 eV; grid -3.0 to 9.0 eV, step 0.05 eV, 241 points
True Si1+,2+,3+: 0.500 0.600 0.900 ML
True Si1+,2+,3+: 3.390 4.068 6.103 e14/cm2
True areas Si0..Si4+: 0.7008 0.2054 0.2465 0.3698 1.1620 ML-equivalent
Condition number of overlap matrix: 3.74
Sensitivity, ML/eV: errors in s1 s2 s3 s4 | whole scale
  Si1+: 0.102 0.473 -0.267 0.058 | -1.011
  Si2+: -0.645 0.090 0.899 -0.687 | 0.315
  Si3+: 0.148 -0.601 -0.348 1.567 | 0.626
Full fits: Si1+ Si2+ Si3+ in ML | added chi-square
  s1 error -0.1 eV: 0.476 0.670 0.886 | 2178.8
  s1 error +0.1 eV: 0.493 0.547 0.914 | 2550.8
  s2 error -0.1 eV: 0.455 0.589 0.958 | 1064.3
  s2 error +0.1 eV: 0.548 0.608 0.838 | 954.3
  s3 error -0.1 eV: 0.527 0.503 0.939 | 895.4
  s3 error +0.1 eV: 0.474 0.683 0.868 | 899.4
  s4 error -0.1 eV: 0.495 0.673 0.729 | 4774.3
  s4 error +0.1 eV: 0.506 0.536 1.043 | 5377.7
Linear law, s3 error +0.1 eV: 0.473 0.690 0.865 ML
Full fit, s3 error +0.1 eV: 3.216 4.634 5.884 e14/cm2
Isolated Si3+ area loss at 0.1 eV: 1.37 %
Peak, background counts: 20000, 1000
Chi-square spread from noise: 21.7
Counting error, linear: 0.0031 0.0038 0.0043 ML
Counting error, trials: 0.0030 0.0037 0.0042 ML
Rms bias at 0.05 eV, linear: 0.028 0.065 0.086 ML
Rms bias at 0.05 eV, full: 0.029 0.065 0.088 ML
Rms bias, full: 0.194 0.444 0.595 e14/cm2
Si2+ vanishes at squeeze: 0.4036 eV (linear law 0.3898 eV)
Beyond it, squeeze 0.5045 eV, areas in ML-equivalent:
  unconstrained: 0.7188 0.1713 -0.1174 0.5205 1.2363
  nonnegative: 0.7188 0.1226 0.0000 0.4427 1.2396
  nonnegative populations: 0.324 0.000 1.171 ML
  added chi-square: 43922.6
Neglected effects: change of Si1+ Si2+ Si3+ in ML
  lifetime FWHM 0.08 eV: 0.075 0.024 0.081
  oxide-state widths +10%: -0.013 -0.015 0.047
  branching ratio 0.55: 0.009 0.004 0.001
  leftover step, 1% of peak: 0.005 0.006 0.006
  10% of Si0 shifted 0.25 eV: 0.071 -0.009 0.032
  Si3+ on top, Si1+ deepest: -0.096 -0.077 0.172
  Si3+ cross-section +20%: -0.013 -0.016 0.151
  true Si attenuation len +10%: -0.045 -0.055 -0.082
done: every assertion held
```
